# Gap error and electron mass in a ZnO-like conduction band

Take an electron in a one-dimensional crystal with the potential $2V\cos(2\kappa x)$, where $V>0$ and the period is $a=\pi/\kappa$. Near the zone edge, at wavevector $\kappa+q$ with small $q$, the potential mixes mainly two plane waves, with wavevectors $q+\kappa$ and $q-\kappa$. This case can be solved on one line, and it shows why a tempting idea cannot be taken for granted: that a semilocal density functional, whose gap for zinc oxide is far too small, merely places the conduction band too low and leaves its electron mass sound.

## The counter-example

Write $C=\hbar^2/2m_0=0.0381$ eV nm², with $m_0$ the free-electron mass. In the basis of the two plane waves the Hamiltonian is

$$H=\begin{pmatrix} C(q+\kappa)^2 & V\\ V & C(q-\kappa)^2\end{pmatrix}.$$

The diagonal elements have mean $C(\kappa^2+q^2)$ and half-difference $2C\kappa q$. The eigenvalues are therefore

$$E_\pm=C(\kappa^2+q^2)\pm\sqrt{V^2+4C^2\kappa^2q^2}.$$

At $q=0$ the gap is $E_g=2V$. For small $q$ the root is $V+2C^2\kappa^2q^2/V$, so the upper band is

$$E_+\simeq C\kappa^2+V+Cq^2\left(1+\frac{2C\kappa^2}{V}\right).$$

A band of mass $m$ has the form $E_{\rm edge}+Cq^2\,m_0/m$. With $V=E_g/2$ this gives

$$\frac{m_0}{m}=1+\frac{4C\kappa^2}{E_g}.$$

The numerator has a plain meaning. At the edge the upper state is proportional to $\cos\kappa x$ and the lower to $\sin\kappa x$. The momentum operator turns $\sin\kappa x$ into $-i\hbar\kappa\cos\kappa x$, so the matrix element between the two normalized states has magnitude $P=\hbar\kappa$. It does not contain $V$. Define the energy

$$E_P=\frac{2P^2}{m_0},$$

which here equals $2\hbar^2\kappa^2/m_0=4C\kappa^2$. A weaker potential closes the gap, leaves $P$ alone and makes the electron lighter.

Now put in numbers of the size met in ZnO. A period of 0.384 nm gives $E_P=10.2$ eV. If the gap is 3.4 eV, then $m_0/m=1+10.2/3.4=4$ and $m=0.25\,m_0$. If it is 0.8 eV, then $m_0/m=1+10.2/0.8=13.75$ and $m=0.073\,m_0$. The band has not just moved down. Its mass has dropped to 0.29 of the former value.

Keeping two plane waves is an approximation. With fourteen, and with $V$ adjusted to reproduce each gap, numerical diagonalization gives masses of $0.246\,m_0$ and $0.073\,m_0$. The matrix element is now an outcome: $E_P$ is 10.49 eV at the larger gap and 10.22 eV at the smaller. It changes by about 3 % while the gap changes by a factor of more than four.

## The general statement

Consider a nondegenerate, s-like conduction minimum at $\mathbf k=0$, separated by a direct gap $E_g$ from p-like valence states. Let $P$ be the magnitude of the momentum matrix element between the conduction state and the p state that points along $\mathbf k$. Neglect spin-orbit coupling and all other bands. Then

$$\boxed{\frac{m_0}{m}=1+\frac{E_P}{E_g}}$$

Both the formula and the comparison below assume a local potential. A nonlocal one changes the velocity operator, so the momentum element alone no longer fixes the mass; the scissors correction discussed later is an example. If a second description of the same crystal, also with a local potential, has gap $E_g'$ and coupling $E_P'$, its mass $m'$ obeys

$$\frac{m'}{m}=\frac{1+E_P/E_g}{1+E_P'/E_g'}.$$

The second mass is lighter if and only if $E_P'/E_g'>E_P/E_g$, that is, if

$$\frac{E_P'}{E_P}>\frac{E_g'}{E_g}.$$

At fixed $P$ the left side is 1, so any smaller gap gives a lighter mass. For gaps of 0.8 and 3.4 eV the right side is 0.235: $E_P$ would have to fall below 24 % of its value before the sign of the error changed.

## Proof

Let the Hamiltonian be $\mathbf p^2/2m_0+U(\mathbf r)$ with a local periodic potential, as for a Kohn–Sham calculation with a local-density or generalized-gradient functional. Insert a Bloch function $e^{i\mathbf k\cdot\mathbf r}u(\mathbf r)$. Since $\mathbf p$ acting on the exponential produces $\hbar\mathbf k$, the periodic part satisfies

$$\left[\frac{\mathbf p^2}{2m_0}+U+\frac{\hbar}{m_0}\mathbf k\cdot\mathbf p+Ck^2\right]u=E\,u.$$

Expand $u$ in the solutions at $\mathbf k=0$. Without spin-orbit coupling these can be chosen real. The diagonal elements of $\mathbf p$ then vanish: for a real function, $\int u\,\nabla u\,d^3r=\tfrac12\int\nabla(u^2)\,d^3r=0$ over a cell, by periodicity.

Keep the conduction state $s$ and the valence states $X,Y,Z$, and place the valence edge at zero energy. By the symmetry assumed for s and p states, $p_x$ couples $s$ to $X$ alone, and likewise for $y$ and $z$, with equal magnitude $P$. Momentum elements among the p states are neglected. The coupling of $s$ to the three states is then proportional to the vector $(k_x,k_y,k_z)$. Thus $s$ couples to one combination, the p state along $\mathbf k$, and the two perpendicular combinations drop out. The phase of the matrix element can be absorbed in the basis states, which leaves

$$H=\begin{pmatrix}E_g+T & \hbar kP/m_0\\ \hbar kP/m_0 & T\end{pmatrix},\qquad T=Ck^2.$$

The squared coupling is

$$\left(\frac{\hbar kP}{m_0}\right)^2=\frac{\hbar^2k^2}{2m_0}\,\frac{2P^2}{m_0}=E_PT.$$

The upper eigenvalue is the mean of the diagonal elements plus the root of the squared half-difference and the squared coupling:

$$E_c(k)=T+\frac{E_g}{2}+\sqrt{\frac{E_g^2}{4}+E_PT}.$$

For $E_PT\ll E_g^2/4$ the root is $E_g/2+E_PT/E_g$. Hence $E_c\simeq E_g+T(1+E_P/E_g)$, which is the boxed result. It does not depend on the direction of $\mathbf k$. The comparison of two masses follows by division, and the inequality by comparing the two denominators $1+E_P/E_g$.

The physical content is level repulsion. At finite $k$ the valence state pushes the conduction state upward, and it pushes harder when it lies closer. A steeper band is a lighter electron.

## Sensitivity and the two limits

Write the mass as $m/m_0=E_g/(E_g+E_P)$. At fixed $E_P$,

$$\frac{d\ln m}{d\ln E_g}=1-\frac{E_g}{E_g+E_P}=1-\frac{m}{m_0}.$$

At $m=0.25\,m_0$, a gap too small by 1 % gives a mass too light by 0.75 %.

When $E_g\ll E_P$, the mass tends to $m_0E_g/E_P$ and inherits the full relative error of the gap. When $E_g\gg E_P$, it tends to $m_0(1-E_P/E_g)$, and the gap hardly matters. Within the two-band model, the idea that a gap error is harmless is thus nearly right when $E_P\ll E_g$, where the mass is close to $m_0$. A mass close to $m_0$ does not by itself show this: if higher bands cancel the valence term, the sensitivity is $(m/m_0)\,E_P/E_g$ and can be large. The idea fails for light electrons whose small mass comes from the coupling across the gap, as in s-like oxide bands.

## What the other bands do

Second-order perturbation theory in $\mathbf k\cdot\mathbf p$ keeps every band $n$. For a nondegenerate conduction edge and $\mathbf k$ along one axis,

$$E_c(k)\simeq E_c+Ck^2+\sum_{n\neq c}\frac{\hbar^2k^2}{m_0^2}\frac{|p_{cn}|^2}{E_c-E_n},$$

where $p_{cn}$ is the momentum element along that axis. Division of the $k^2$ terms by $C=\hbar^2/2m_0$ gives

$$\frac{m_0}{m}=1+\frac{2}{m_0}\sum_{n\neq c}\frac{|p_{cn}|^2}{E_c-E_n}.$$

Bands below the conduction edge make the electron lighter; bands above make it heavier. Collect all but the valence edge in a number $R$, so that $m_0/m=1+R+E_P/E_g$. If $R$ and $E_P$ are fixed, a smaller gap still lowers the mass. In the fourteen-wave crystal $R$ is only $-0.02$ at the larger gap and $-0.001$ at the smaller, which is why two bands describe it so well. A real crystal need not be so kind.

## Opening the gap afterwards

One may hope to cure the mass by correcting the gap. Whether this works depends on the operator that opens it.

First add $\Delta$ to the energy of the conduction state at $k=0$, using one fixed projector for all $k$. In the two-band matrix $E_g$ becomes $E_g+\Delta$ and the coupling stays as it was. The mass rises to the value given by $m_0/m=1+E_P/(E_g+\Delta)$.

A scissors correction is different. It adds $\Delta$ to the conduction eigenvalue separately at each $k$, through the projector on the conduction state $c_k$ at that $k$. The whole band moves rigidly, so its curvature, and with it the mass, cannot change.

This seems to contradict the two-band formula, since the gap is now larger. The resolution is that the projector itself depends on $k$. Let $h=\hbar P/m_0$, so that $h^2=CE_P$. To the order needed, the conduction state contains an amplitude $hk/E_g$ of the valence state, and its conduction weight is $1-h^2k^2/E_g^2$. The scissors term therefore adds $\Delta hk/E_g$ to the coupling and $\Delta(1-h^2k^2/E_g^2)$ to the conduction energy. The new coupling is

$$hk\left(1+\frac{\Delta}{E_g}\right)=hk\,\frac{E_g+\Delta}{E_g}.$$

The valence diagonal element also changes, but only at order $k^2$, which affects the conduction energy at order $k^4$. Second-order perturbation theory now gives the $k^2$ part of the conduction energy:

$$Ck^2-\frac{\Delta h^2k^2}{E_g^2}+\frac{h^2k^2}{E_g+\Delta}\left(\frac{E_g+\Delta}{E_g}\right)^2.$$

The last term equals $h^2k^2(E_g+\Delta)/E_g^2$. Its $\Delta$ part cancels the middle term, and what remains is $Ck^2+h^2k^2/E_g$. That is the old curvature, governed by the old gap.

The fourteen-wave crystal shows the contrast. Start from the gap of 0.8 eV and add $\Delta=2.6$ eV. The fixed projector, here on all conduction states of the zone edge, raises the mass from $0.073\,m_0$ to $0.250\,m_0$. The scissors shift leaves it at $0.073\,m_0$. It multiplies the interband velocity element by $3.4/0.8=4.25$, although the wavefunctions, and so the momentum element, are unchanged. A true quasiparticle correction need be neither of these two operators, so a corrected gap does not by itself guarantee a corrected mass.

## A ZnO-like film

Take as rough inputs a gap of 3.4 eV, a semilocal gap of 0.8 eV and a band mass of $0.25\,m_0$. The mass fixes $E_P=3.4\,(1/0.25-1)=10.2$ eV. It is an input, not a prediction. The prediction is the mass at the smaller gap and fixed $P$, $0.073\,m_0$.

Let the film hold $n=10^{19}$ electrons per cm³, or 0.01 per nm³. With two spins, $k_F=(3\pi^2n)^{1/3}=0.667$ nm⁻¹, and $T_F=Ck_F^2=0.0169$ eV. These electrons do not sit at the band edge, so the mass that matters is $m(k)=\hbar^2k/(dE_c/dk)$. Differentiation of $E_c(k)$ gives

$$\frac{dE_c}{dk}=2Ck+\frac{E_PCk}{\sqrt{E_g^2/4+E_PT}}
=2Ck\left[1+\frac{E_P}{\sqrt{E_g^2+4E_PT}}\right].$$

Since $\hbar^2=2m_0C$, the square bracket is $m_0/m(k)$. At $k_F$ the root is 3.50 eV for the larger gap and 1.15 eV for the smaller. The masses are $0.255\,m_0$ and $0.102\,m_0$. The filling energy, $E_c(k_F)-E_g$, is 0.067 eV in the first case and 0.194 eV in the second.

For a scattering time $\tau$ independent of energy, the Boltzmann equation gives the mobility $\mu=e\tau/m_\sigma$, with

$$\frac{1}{m_\sigma}=\frac{1}{3\pi^2n\hbar^2}\int_0^\infty k^2\left(\frac{dE_c}{dk}\right)^2\left(-\frac{\partial f}{\partial E}\right)dk.$$

Here $f$ is the Fermi function, with its chemical potential set by $n$. Numerical integration at 300 K gives $m_\sigma=0.258\,m_0$ and $0.103\,m_0$. With $\tau=5$ fs in both cases, the mobilities are 34 and 85 cm²/Vs. The error is a factor of 2.5, whereas the band-edge masses alone would suggest $13.75/4=3.4$. The masses at $k_F$ already give 2.5, so the reduction comes from the nonparabolic band and not from temperature.

The fixed $\tau$ is a strong condition. For weak short-range scatterers of given strength, the scattering rate is proportional to the density of states, hence to $k_F\,m(k_F)$ at given $n$. If changes in the overlap of the Bloch states are ignored, $\mu$ then varies as $1/m^2$, and the factor becomes about $(0.255/0.102)^2\approx6$. The overlap is not negligible, however: at the smaller gap the state at $k_F$ has about 15 % valence weight. For a scatterer that acts alike on s and p states, this weakens the scattering and raises the factor to about 9.5. Both factors are zero-temperature values taken at $k_F$; at 300 K, where $\tau$ now depends on energy, they become about 7 and 10.

## How far the neglected effects move the mass

Remote bands come first. Suppose $R=+1$ at both gaps and choose $E_P$ again to give $0.25\,m_0$ at 3.4 eV. Then $E_P=6.8$ eV, and the small-gap mass is $1/(2+8.5)=0.095$ in units of $m_0$. With $R=-1$ it is 0.059. These values of $R$ are illustrations, not properties of ZnO.

The zinc d states are a second source of change. Let the valence edge have p weight $w$ and d weight $1-w$, and let the orthogonal mixture lie an energy $D$ deeper. On one atom the s and d states have equal parity, so momentum does not couple them; neglect s–d coupling altogether. The s–p strength then divides in the ratio of the p weights:

$$\frac{m_0}{m}=1+E_P\left[\frac{w}{E_g}+\frac{1-w}{E_g+D}\right].$$

Keep the total strength at $E_P=10.2$ eV, which assumes that the reference crystal with the 3.4 eV gap has no such mixing. For $w=0.7$ and $D=5$ eV, again illustrative, the small-gap mass is $0.096\,m_0$ instead of $0.073\,m_0$. The mixing has lowered the coupling to the valence edge, so $P$ was not fixed.

Two effects are small at the larger gap. If the $Z$ state lies a rough 0.04 eV below $X$ and $Y$, the gap for motion along $z$ grows by that amount and the mass by 0.9 %. A rough thermal gap reduction of 0.1 eV, at fixed $P$, lowers the mass by 2.2 %.

Lattice polarization matters more when carriers are few. In the Fröhlich model, an electron coupled to a phonon of energy $\hbar\omega$ has the second-order energy

$$\delta E=-\frac{\alpha\hbar\omega}{\pi}\int_0^\infty\!dt\int_{-1}^{1}\!\frac{dx}{1+t^2-2yt x},$$

where $t$ and $y$ are the phonon and electron wavevectors in units of $\sqrt{2m\omega/\hbar}$. Expansion to order $y^2$ turns the inner integral into $2/(1+t^2)+\tfrac83y^2t^2/(1+t^2)^3$. The integrals over $t$ of $1/(1+t^2)$ and $t^2/(1+t^2)^3$ are $\pi/2$ and $\pi/16$, so $\delta E=-\alpha\hbar\omega(1+y^2/6)$. The bare kinetic energy is $\hbar\omega y^2$. The inverse mass is thus multiplied by $1-\alpha/6$, and to first order in $\alpha$ the mass by $1+\alpha/6$. The coupling is

$$\alpha=\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_0}\right)\sqrt{\frac{13.6\ \text{eV}}{\hbar\omega}\frac{m}{m_0}}.$$

Rough values $\varepsilon_\infty=3.7$, $\varepsilon_0=8.5$ and $\hbar\omega=0.072$ eV give $\alpha=1.05$ and, to first order in $\alpha$, a mass of $0.29\,m_0$; at this coupling the higher orders raise it to about $0.30\,m_0$. Screening by the carriers is left out here. In the film above it is strong, since the plasmon energy of about 0.12 eV exceeds the phonon energy; a static Thomas–Fermi estimate then leaves a mass of only about $0.26\,m_0$. A measured mass may include such dressing and should not be compared with a bare band mass without thought.

## Beside real ZnO

The larger gap and mass are typical of crystalline ZnO, and mobilities of some tens of cm²/Vs are typical of good doped films. Published semilocal masses lie, as a rough figure, between 0.1 and $0.2\,m_0$: too light, but less so than $0.073\,m_0$. Read through the two-band formula at 0.8 eV, they correspond to $E_P'=0.8\,(m_0/m'-1)$, or about 7 to 3 eV. This is 0.7 to 0.3 of the reference value, still above the threshold of 0.235. At least one assumption behind $0.073\,m_0$ fails: fixed $P$, negligible remote bands ($R=0$), or a local potential behind the reference gap and mass. A fixed $R$ between about 1.2 and 2.5, with $E_P$ chosen again to give $0.25\,m_0$ at 3.4 eV, already gives 0.10 to $0.18\,m_0$ with no change in $P$. p–d mixing is another plausible part of the reason; the model does not decide between them. The film also strains the transport model, since $k_F$ times the mean free path is $2T_F\tau m_0/(\hbar m)\approx1$ at the larger gap. The mobilities therefore serve to compare two masses, not to predict a device. In an amorphous oxide $\mathbf k$ is not a good quantum number, and the mass itself becomes an approximate description.
